# Interface Polarization Charge of Al0.3Ga0.7N on GaN during Plastic Relaxation: test program

```python
"""
Polarization bound charge at a metal-polar Al(x)Ga(1-x)N / relaxed GaN interface.
Result under test:
    sigma(R) = sigma_sp + (1-R)*sigma_pz
    sigma_sp = Psp(GaN) - Psp(alloy)
    sigma_pz = -2*eps0*(e31 - e33*C13/C33), eps0 = (a_GaN-a0)/a0
R: degree of plastic relaxation (0 coherent, 1 fully relaxed)
a0: strain-free alloy lattice constant; z: growth axis [0001]
P: polarization along z; e31,e33: piezoelectric constants; Cij: stiffness.
Polarization constants are effective, with a zincblende reference.
Dislocation cores are neutral in sigma(R); their possible charge is sized apart.
Material parameters are rough typical values. Internal units are SI.
"""
import numpy as np
from scipy.constants import e as q_e, epsilon_0
from scipy.optimize import minimize

TO_UC = 100.0                 # C/m2 to uC/cm2
TO_CM2 = 1e-4 / q_e           # C/m2 to elementary charges per cm2
x = 0.30
gan = dict(a=0.3189e-9, P=-0.034, e31=-0.49, e33=0.73,
           C11=390e9, C12=145e9, C13=103e9, C33=405e9, C44=105e9)
aln = dict(a=0.3112e-9, P=-0.090, e31=-0.60, e33=1.46,
           C11=396e9, C12=137e9, C13=108e9, C33=373e9, C44=116e9)
bowing = 0.021
alloy = {key: (1-x)*gan[key] + x*aln[key] for key in gan}
alloy['P'] += bowing*x*(1-x)

eps0 = (gan['a']-alloy['a'])/alloy['a']
e_eff = alloy['e31'] - alloy['e33']*alloy['C13']/alloy['C33']
sigma_sp = gan['P'] - alloy['P']
sigma_pz = -2*eps0*e_eff


def sigma_formula(R):
    return sigma_sp + (1-R)*sigma_pz


def polarization_from_energy(R):
    """Minimize elastic energy, then apply the full piezoelectric matrix."""
    a_layer = gan['a'] + R*(alloy['a']-gan['a'])
    in_plane = a_layer/alloy['a'] - 1
    C = np.zeros((6, 6))
    C[0, 0] = C[1, 1] = alloy['C11']
    C[0, 1] = C[1, 0] = alloy['C12']
    C[0, 2] = C[2, 0] = C[1, 2] = C[2, 1] = alloy['C13']
    C[2, 2] = alloy['C33']
    C[3, 3] = C[4, 4] = alloy['C44']
    C[5, 5] = (alloy['C11']-alloy['C12'])/2
    C /= 1e9

    def strain(free):         # strain in thousandths, Voigt order
        return np.array([in_plane*1e3, in_plane*1e3, *free, 0.0])

    def energy(free):
        s = strain(free)
        return 0.5*s @ C @ s

    def gradient(free):
        return (C @ strain(free))[2:5]

    fit = minimize(energy, [0.5, 0.3, -0.2], jac=gradient, method='BFGS')
    s = strain(fit.x)*1e-3
    e15 = -0.4               # arbitrary shear constant; must not matter
    piezo = np.array([[0, 0, 0, 0, e15, 0],
                      [0, 0, 0, e15, 0, 0],
                      [alloy['e31'], alloy['e31'], alloy['e33'], 0, 0, 0]])
    return piezo @ s + np.array([0, 0, alloy['P']]), s


def sigma_from_sheets(P_below, P_above):
    """Jump of mean field in an explicit stack of neutral sheet pairs."""
    c, sheet = 0.5e-9, 0.2
    graded = np.linspace(P_below, P_above, 7)[1:-1]
    moments = np.concatenate([np.full(30, P_below), graded,
                              np.full(30, P_above)])
    start = (np.arange(len(moments))+0.2)*c
    positions = np.concatenate([start, start-moments*c/sheet])
    charges = np.concatenate([np.full(len(moments), sheet),
                              np.full(len(moments), -sheet)])

    def potential(z):
        return -np.sum(charges*np.abs(z-positions))/(2*epsilon_0)

    field_below = -(potential(20*c)-potential(10*c))/(10*c)
    field_above = -(potential(55*c)-potential(45*c))/(10*c)
    return epsilon_0*(field_above-field_below)


R_values = [0.0, 0.25, 0.5, 0.75, 1.0]
sheet_results = []
for R in R_values:
    P_vector, strain_vector = polarization_from_energy(R)
    ezz = -2*alloy['C13']/alloy['C33']*(1-R)*eps0
    assert abs(strain_vector[2]-ezz) < 1e-7
    assert np.max(np.abs(P_vector[:2])) < 1e-7
    sigma_numeric = sigma_from_sheets(gan['P'], P_vector[2])
    assert abs(sigma_numeric-sigma_formula(R)) < 2e-7
    sheet_results.append(sigma_numeric)
assert abs(sheet_results[-1]-sigma_sp) < 2e-7

# Excess cells: explicit lattice-point count against inverse cell areas.
def cell_area(a):
    return np.sqrt(3)*a*a/2


def count_cells(a, radius):
    limit = int(radius/(a*np.sqrt(3)/2))+3
    n = np.arange(-limit, limit+1)
    i, j = np.meshgrid(n, n)
    return np.count_nonzero((i*i+i*j+j*j)*a*a <= radius**2)


excess = 1/cell_area(alloy['a']) - 1/cell_area(gan['a'])
radius = 150e-9
counted = (count_cells(alloy['a'], radius)
           - count_cells(gan['a'], radius))/(np.pi*radius**2)
assert abs(counted/excess-1) < 0.03       # finite disc edge
core_charge = -0.75*q_e*excess
vernier = gan['a']*alloy['a']/(gan['a']-alloy['a'])

# Fixed dipole per cell on a stretched area: first-order correction to P.
area_change = alloy['P']*(cell_area(alloy['a'])/cell_area(gan['a'])-1)
assert abs(area_change+2*eps0*alloy['P']) < 4*eps0**2*abs(alloy['P'])

# Field feedback on normal strain, with zero field in GaN and no free charge.
permittivity = 9.5*epsilon_0
matrix = np.array([[alloy['C33']/1e9, -alloy['e33']/10],
                   [alloy['e33'], permittivity*1e8]])
rhs = np.array([-2*alloy['C13']*eps0/1e9,
                gan['P']-alloy['P']-2*alloy['e31']*eps0])
ezz_coupled, field_coupled = np.linalg.solve(matrix, rhs)
ezz_uncoupled = -2*alloy['C13']/alloy['C33']*eps0
feedback = -alloy['e33']*(ezz_coupled-ezz_uncoupled)
field0 = sigma_formula(0)/permittivity
field1 = sigma_formula(1)/permittivity
feedback_estimate = -alloy['e33']**2*field0/alloy['C33']
assert abs(feedback/feedback_estimate-1) < 0.05

thickness, gap_eV = 25e-9, 4.0
pyro_difference, heating = 3e-6, 150.0
thermal_change = x*pyro_difference*heating

print(f"Al fraction x = {x:.2f}")
print("Inputs, rough typical values: GaN, AlN")
print(f"a = {gan['a']*1e9:.4f}, {aln['a']*1e9:.4f} nm")
print(f"Psp = {gan['P']*100:.1f}, {aln['P']*100:.1f} uC/cm2")
print(f"Psp bowing coefficient = {bowing*100:.1f} uC/cm2")
print(f"e31 = {gan['e31']*100:.0f}, {aln['e31']*100:.0f} uC/cm2")
print(f"e33 = {gan['e33']*100:.0f}, {aln['e33']*100:.0f} uC/cm2")
print(f"C13 = {gan['C13']/1e9:.0f}, {aln['C13']/1e9:.0f} GPa")
print(f"C33 = {gan['C33']/1e9:.0f}, {aln['C33']/1e9:.0f} GPa")
print("Alloy values and coherent strain")
print(f"a0 = {alloy['a']*1e9:.5f} nm")
print(f"Psp = {alloy['P']*100:.3f} uC/cm2")
print(f"bowing part of Psp = {bowing*x*(1-x)*100:.3f} uC/cm2")
print(f"e31 = {alloy['e31']*100:.1f} uC/cm2")
print(f"e33 = {alloy['e33']*100:.1f} uC/cm2")
print(f"C13 = {alloy['C13']/1e9:.1f} GPa")
print(f"C33 = {alloy['C33']/1e9:.1f} GPa")
print(f"in-plane strain at R=0 = {eps0*100:.3f} %")
print(f"normal strain at R=0 = {ezz_uncoupled*100:.3f} %")
print(f"e31-e33*C13/C33 = {e_eff*100:.2f} uC/cm2")
print(f"piezoelectric P at R=0 = {-sigma_pz*100:.3f} uC/cm2")
print(f"sigma_sp = {sigma_sp*100:.3f} uC/cm2")
print(f"sigma_pz = {sigma_pz*100:.3f} uC/cm2")
print("R, strain (%), sigma (uC/cm2), spontaneous share (%)")
for R in R_values:
    s = sigma_formula(R)
    print(f"{R:.2f}, {(1-R)*eps0*100:.3f}, {s*TO_UC:.3f}, "
          f"{100*sigma_sp/s:.1f}")
print(f"sigma/e at R=0 = {sigma_formula(0)*TO_CM2:.3e} cm^-2")
print(f"sigma/e at R=1 = {sigma_formula(1)*TO_CM2:.3e} cm^-2")
print(f"sheet-stack sigma at R=1 = {sheet_results[-1]*100:.3f} uC/cm2")
print("Neglected effects")
print(f"excess cells at R=1 = {excess*1e-4:.3e} cm^-2")
print(f"filled-core charge at R=1 = {core_charge*100:.3f} uC/cm2")
print(f"net with filled cores = {(sigma_sp+core_charge)*100:.3f} uC/cm2")
print(f"vernier length at R=1 = {vernier*1e9:.1f} nm")
print(f"cell-area change of sigma, R=0 = {-area_change*100:.3f} uC/cm2")
print(f"field-strain change of sigma, R=0 = {feedback*100:.3f} uC/cm2")
print(f"assumed pyroelectric difference = {pyro_difference*1e6:.1f} uC/m2K")
print(f"assumed heating = {heating:.0f} K")
print(f"thermal change, magnitude = {thermal_change*100:.4f} uC/cm2")
print(f"relative permittivity = {permittivity/epsilon_0:.1f}")
print(f"unscreened field, R=0 = {field0/1e8:.2f} MV/cm")
print(f"unscreened field, R=1 = {field1/1e8:.2f} MV/cm")
print(f"layer thickness = {thickness*1e9:.0f} nm")
print(f"unscreened voltage, R=0 = {field0*thickness:.2f} V")
print(f"unscreened voltage, R=1 = {field1*thickness:.2f} V")
print(f"rough alloy gap = {gap_eV:.1f} eV")
assert field0*thickness > gap_eV
print("checks complete")
```

It prints:

```
Al fraction x = 0.30
Inputs, rough typical values: GaN, AlN
a = 0.3189, 0.3112 nm
Psp = -3.4, -9.0 uC/cm2
Psp bowing coefficient = 2.1 uC/cm2
e31 = -49, -60 uC/cm2
e33 = 73, 146 uC/cm2
C13 = 103, 108 GPa
C33 = 405, 373 GPa
Alloy values and coherent strain
a0 = 0.31659 nm
Psp = -4.639 uC/cm2
bowing part of Psp = 0.441 uC/cm2
e31 = -52.3 uC/cm2
e33 = 94.9 uC/cm2
C13 = 104.5 GPa
C33 = 395.4 GPa
in-plane strain at R=0 = 0.730 %
normal strain at R=0 = -0.386 %
e31-e33*C13/C33 = -77.38 uC/cm2
piezoelectric P at R=0 = -1.129 uC/cm2
sigma_sp = 1.239 uC/cm2
sigma_pz = 1.129 uC/cm2
R, strain (%), sigma (uC/cm2), spontaneous share (%)
0.00, 0.730, 2.368, 52.3
0.25, 0.547, 2.086, 59.4
0.50, 0.365, 1.804, 68.7
0.75, 0.182, 1.521, 81.4
1.00, 0.000, 1.239, 100.0
sigma/e at R=0 = 1.478e+13 cm^-2
sigma/e at R=1 = 7.733e+12 cm^-2
sheet-stack sigma at R=1 = 1.239 uC/cm2
Neglected effects
excess cells at R=1 = 1.663e+13 cm^-2
filled-core charge at R=1 = -1.998 uC/cm2
net with filled cores = -0.759 uC/cm2
vernier length at R=1 = 43.7 nm
cell-area change of sigma, R=0 = -0.067 uC/cm2
field-strain change of sigma, R=0 = -0.062 uC/cm2
assumed pyroelectric difference = 3.0 uC/m2K
assumed heating = 150 K
thermal change, magnitude = 0.0135 uC/cm2
relative permittivity = 9.5
unscreened field, R=0 = 2.82 MV/cm
unscreened field, R=1 = 1.47 MV/cm
layer thickness = 25 nm
unscreened voltage, R=0 = 7.04 V
unscreened voltage, R=1 = 3.68 V
rough alloy gap = 4.0 eV
checks complete
```
